# Gaussian Barrier Patches and the Bias of Square-Root Photoemission Thresholds: a numerical check

```python
# Result under test: a quadratic photoemission yield (E - barrier)^2, averaged
# over Gaussian barrier patches, becomes x^2 + sigma^2 well above threshold.
# A straight line fitted to its square root then meets the axis below the mean.
# x: photon energy minus mean barrier (eV); sigma: standard deviation (eV).
# Yields are divided by the common amplitude, so they are in eV^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(4)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
MV_PER_CM = 1e8  # in V/m


def yield_by_quadrature(x, sigma):
    def integrand(d):
        return (x - d) ** 2 * norm.pdf(d, scale=sigma)
    top = min(x, 12 * sigma)
    return quad(integrand, -12 * sigma, top, epsabs=1e-14,
                epsrel=1e-12, limit=300)[0]


def yield_closed(x, sigma):
    u = x / sigma
    return sigma**2 * ((u**2 + 1) * norm.cdf(u) + u * norm.pdf(u))


def sqrt_intercept(x, y, weights=None):
    w = None if weights is None else np.sqrt(weights)
    slope, ordinate = np.polyfit(x, np.sqrt(y), 1, w=w)
    return -ordinate / slope


def pair_average(x, pair_function):
    i, j = np.triu_indices(len(x), 1)
    w = (x[i] - x[j]) ** 2
    return np.sum(w * pair_function(x[i], x[j])) / np.sum(w)


def leading_shift(x, sigma):
    return -0.5 * sigma**2 * pair_average(x, lambda a, b: 1 / a + 1 / b)


# Example parameters: rough values for an aluminium gate on SiO2
zero_field_barrier = 3.2
sigma = 0.15
field_mv = 1.0
eps = 2.1
mass = 0.5
temperature = 300.0
oxide_nm = 50.0
period_nm = 100.0
drift = 0.10  # relative amplitude change per eV
photon = np.linspace(3.5, 4.5, 11)

F = field_mv * MV_PER_CM / FIELD_AU
lowering = HARTREE * np.sqrt(F / eps)
z_top = BOHR_NM / (2 * np.sqrt(eps * F))
mean_barrier = zero_field_barrier - lowering
x = photon - mean_barrier

# Closed average and the bound on its tail, against direct quadrature
for u in (-1.5, 0.0, 0.7, 2.0, 4.0):
    direct = yield_by_quadrature(u * sigma, sigma)
    assert abs(direct - yield_closed(u * sigma, sigma)) < 1e-10
for u in (2.0, 3.0, 4.0):
    deficit = (u**2 + 1) * sigma**2 - yield_by_quadrature(u * sigma, sigma)
    assert 0 < deficit <= 2 * sigma**2 * norm.pdf(u) / u**3

# Tangent intercept, against finite differences of the quadrature yield
for xt in (-0.1, 0.1, 0.6):
    h = 1e-3
    lo, mid, hi = [np.sqrt(yield_by_quadrature(xt + s, sigma))
                   for s in (-h, 0, h)]
    numerical = xt - mid * 2 * h / (hi - lo)
    cdf, pdf = norm.cdf(xt / sigma), norm.pdf(xt / sigma)
    assert abs(numerical + sigma**2 * cdf / (xt * cdf + sigma * pdf)) < 1e-4

# A weighted least-squares line is the weighted mean of all pair chords
xs, ys, ws = rng.uniform(0, 2, 7), rng.normal(size=7), rng.uniform(0.2, 2, 7)
i, j = np.triu_indices(7, 1)
pair_w = ws[i] * ws[j] * (xs[i] - xs[j]) ** 2
pair_ord = (xs[j] * ys[i] - xs[i] * ys[j]) / (xs[j] - xs[i])
line = np.polyfit(xs, ys, 1, w=np.sqrt(ws))
assert abs(np.sum(pair_w * pair_ord) / pair_w.sum() - line[1]) < 1e-9

# The sign of the bias for Gaussian and for arbitrary discrete patches
for trial in range(300):
    w = rng.uniform(0.1, 3, 6)
    pts = np.sort(rng.uniform(-2 * sigma, 10 * sigma, 6))
    assert sqrt_intercept(pts, yield_closed(pts, sigma), w) < 0
    area = rng.dirichlet(np.ones(5))
    d = rng.normal(size=5) ** 3 * 0.1
    d -= area @ d
    pts = np.sort(d.min() + rng.uniform(0.02, 2.0, 6))
    discrete = np.maximum(pts[:, None] - d, 0) ** 2 @ area
    assert sqrt_intercept(pts, discrete, w) < 0

# The remainder of the leading shift falls as the fourth power of sigma
errors = [sqrt_intercept(x, yield_closed(x, s)) - leading_shift(x, s)
          for s in (0.04, 0.02)]
assert 14 < errors[0] / errors[1] < 18

# Example: square-root line and parabola on the averaged yield
patch_yield = np.array([yield_by_quadrature(v, sigma) for v in x])
patch_shift = sqrt_intercept(x, patch_yield)
assert abs(patch_shift - leading_shift(x, sigma)) < 0.1 * abs(patch_shift)


def parabola(xv, y):
    p2, p1, p0 = np.polyfit(xv, y, 2)
    vertex = -p1 / (2 * p2)
    return vertex, p0 / p2 - vertex**2


vertex, offset = parabola(x, patch_yield)
assert abs(vertex) < 2e-4 and abs(offset - sigma**2) < 2e-4

# Image-force barrier: numerical maximum against the closed lowering
image_strength = HARTREE * BOHR_NM / (4 * eps)  # eV nm
slope_ev_nm = field_mv * MV_PER_CM * 1e-9
k = 2 * np.pi / period_nm


def patch_decay(z):
    return np.sinh(k * (oxide_nm - z)) / np.sinh(k * oxide_nm)


def barrier_top(surface_step):
    def minus_potential(z):
        return (slope_ev_nm * z + image_strength / z
                - surface_step * patch_decay(z))
    return -minimize_scalar(minus_potential, bounds=(0.2, 8),
                            method="bounded", options={"xatol": 1e-9}).fun


assert abs(barrier_top(0.0) + lowering) < 1e-6
decay_top = patch_decay(z_top)
half_difference = (barrier_top(sigma) - barrier_top(-sigma)) / 2
assert abs(half_difference / (sigma * decay_top) - 1) < 0.01
# Laplace equation for a periodic patch pattern, solved on a grid
n = 4000
dz = oxide_nm / n
bands = np.ones((3, n - 1))
bands[1] = -2 - (k * dz) ** 2
rhs = np.zeros(n - 1)
rhs[0] = -1.0
phi = solve_banded((1, 1), bands, rhs)
assert abs(np.interp(z_top, dz * np.arange(1, n), phi) - decay_top) < 1e-4

# Thermal edge: integrated supply against x^2 plus its variance
kT = const.k * temperature / const.e
thermal_var = np.pi**2 * kT**2 / 3
supply = quad(lambda W: 2 * kT * np.logaddexp(0, (0.6 - W) / kT), 0, 2,
              points=[0.6], epsabs=1e-12)[0]
assert abs(supply - 0.36 - thermal_var) < 1e-7

# Transmission of an inverted parabola, from the wave equation
for e in (-0.3, 0.2):
    X = 14.0
    p = np.sqrt(X**2 + 2 * e)
    start = np.array([1, 1j * p - X / (2 * p**2)], complex) / np.sqrt(p)
    sol = solve_ivp(lambda q, y: [y[1], -(q * q + 2 * e) * y[0]], (X, -X),
                    start, method="DOP853", rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incident = (dpsi + (1j * p - X / (2 * p**2)) * psi) / (2j * p)
    wave_T = 1 / (abs(incident) ** 2 * p)
    assert abs(wave_T - 1 / (1 + np.exp(-2 * np.pi * e))) < 1e-3

# Uniform WKB transmission through the image-rounded barrier. It misses the
# reflection well above the top that the steep potential near the metal causes,
# which can change the fitted shift by as much as the patches do.
order = np.arange(1, 201)
node = np.cos(order * np.pi / 201)
node_w = np.pi / 201 * np.sin(order * np.pi / 201) ** 2


def transmission(energy):
    """Energy is measured from the barrier top in eV."""
    depth = (lowering - energy) / HARTREE
    centre = depth / (2 * F)
    h2 = centre**2 - 1 / (4 * eps * F)
    half = np.sqrt(h2.astype(complex))
    root = np.sqrt(centre[:, None] + half[:, None] * node)
    action = np.sqrt(2 * mass * F) * h2 * ((1 / root) @ node_w).real
    return 1 / (1 + np.exp(2 * action))


grid = np.linspace(-0.8, 0.97 * lowering, 2501)
T_grid = transmission(grid)
dT = np.diff(T_grid)
centres = (grid[1:] + grid[:-1]) / 2
assert abs(dT.sum() - 1) < 1e-3
tunnel_mean = np.sum(dT * centres)
tunnel_var = np.sum(dT * centres**2) - tunnel_mean**2
omega = HARTREE * 2 * eps**0.25 * F**0.75 / np.sqrt(mass)
assert abs(omega**2 / 12 / tunnel_var - 1) < 0.08  # anharmonic barrier

# Patches, temperature and transmission together, by direct integration
W = np.arange(-0.8, 3.8, 0.002)
T_W = np.interp(W, grid, T_grid, right=1.0)
d = np.linspace(-6 * sigma, 6 * sigma, 121)
patch_w = norm.pdf(d, scale=sigma)
patch_w /= patch_w.sum()
full_yield = np.array([
    patch_w @ (2 * kT * np.logaddexp(0, (v - d[:, None] - W) / kT) @ T_W)
    * 0.002 for v in x])
total_var = sigma**2 + thermal_var + tunnel_var
full_shift = sqrt_intercept(x, full_yield)
predicted = sqrt_intercept(x, (x - tunnel_mean) ** 2 + total_var)
assert abs(full_shift - predicted) < 3e-4
full_vertex, full_offset = parabola(x, full_yield)

# Drift of the amplitude over the window
tilt = photon - photon.mean()
sharp = [sqrt_intercept(x, x**2 * (1 + s * drift * tilt)) for s in (1, -1)]
drift_formula = 0.5 * drift * pair_average(x, lambda a, b: a * b)
assert abs((sharp[0] - sharp[1]) / 2 / drift_formula - 1) < 0.03
up = patch_yield * (1 + drift * tilt)
down = patch_yield * (1 - drift * tilt)
shift_up, shift_down = sqrt_intercept(x, up), sqrt_intercept(x, down)
vertex_up, offset_up = parabola(x, up)

# Apparent barriers at several fields, extrapolated to zero field,
# with the same sigma at the barrier top for every field
fields = np.array([0.5, 1.0, 1.5, 2.0])
unit_lowering = HARTREE * np.sqrt(MV_PER_CM / FIELD_AU)
apparent = []
for f in fields:
    mean_f = zero_field_barrier - unit_lowering * np.sqrt(f / eps)
    xf = photon - mean_f
    apparent.append(mean_f + sqrt_intercept(xf, yield_closed(xf, sigma)))
schottky_slope, schottky_zero = np.polyfit(np.sqrt(fields), apparent, 1)
eps_apparent = (unit_lowering / schottky_slope) ** 2
assert schottky_zero < zero_field_barrier and eps_apparent > eps


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("zero-field mean barrier", zero_field_barrier, "eV", 2)
show("patch standard deviation", sigma, "eV", 2)
show("patch variance", sigma**2, "eV^2")
show("oxide field", field_mv, "MV/cm", 1)
show("optical permittivity, relative", eps, "", 1)
show("oxide electron mass, relative", mass, "", 1)
show("temperature", temperature, "K", 0)
show("oxide thickness", oxide_nm, "nm", 0)
print(f"photon window: {photon[0]:.1f} to {photon[-1]:.1f} eV,",
      f"{len(photon)} points")
show("image-force lowering", lowering, "eV")
show("distance of barrier top", z_top, "nm", 3)
show("mean barrier at field", mean_barrier, "eV")
show("lowest x", x[0], "eV")
show("highest x", x[-1], "eV")
show("lowest x / sigma", x[0] / sigma, "", 2)
for q in (0, 5, 10):
    print(f"photon {photon[q]:.1f} eV: sharp yield {x[q]**2:.4f},",
          f"patch average {patch_yield[q]:.4f} eV^2")
tail = x[0]**2 + sigma**2 - patch_yield[0]
print(f"tail deficit at lowest x: {tail:.2e} eV^2")
show("pair mean of 1/xi + 1/xj",
     pair_average(x, lambda a, b: 1 / a + 1 / b), "1/eV")
show("leading-order shift", leading_shift(x, sigma), "eV")
show("fitted square-root shift", patch_shift, "eV")
show("apparent barrier at field", mean_barrier + patch_shift, "eV")
show("parabola vertex barrier", mean_barrier + vertex, "eV")
show("parabola offset", offset, "eV^2", 5)
show("thermal energy kT", kT, "eV", 5)
show("thermal variance", thermal_var, "eV^2", 5)
show("barrier-top quantum omega", omega, "eV")
show("parabolic-top variance", omega**2 / 12, "eV^2", 5)
show("WKB transmission variance", tunnel_var, "eV^2", 5)
show("WKB transmission mean shift", tunnel_mean, "eV", 5)
show("total variance", total_var, "eV^2", 5)
show("square-root shift, all broadenings", full_shift, "eV")
show("same shift from total variance", predicted, "eV")
show("parabola vertex shift, all broadenings", full_vertex, "eV", 5)
show("parabola offset, all broadenings", full_offset, "eV^2", 5)
show("amplitude drift", drift, "1/eV", 2)
show("first-order drift shift", drift_formula, "eV")
show("patch fit shift, rising amplitude", shift_up, "eV")
show("patch fit shift, falling amplitude", shift_down, "eV")
show("parabola vertex shift, rising amplitude", vertex_up, "eV")
show("parabola offset, rising amplitude", offset_up, "eV^2")
show("patch pattern period", period_nm, "nm", 0)
show("patch amplitude left at barrier top", decay_top, "", 3)
for f, b in zip(fields, apparent):
    show(f"apparent barrier at {f:.1f} MV/cm", b, "eV")
show("barrier extrapolated to zero field", schottky_zero, "eV")
show("zero-field bias", schottky_zero - zero_field_barrier, "eV")
show("apparent relative permittivity", eps_apparent, "", 3)
print("every check passed")
```

It prints:

```
zero-field mean barrier: 3.20 eV
patch standard deviation: 0.15 eV
patch variance: 0.0225 eV^2
oxide field: 1.0 MV/cm
optical permittivity, relative: 2.1
oxide electron mass, relative: 0.5
temperature: 300 K
oxide thickness: 50 nm
photon window: 3.5 to 4.5 eV, 11 points
image-force lowering: 0.2619 eV
distance of barrier top: 1.309 nm
mean barrier at field: 2.9381 eV
lowest x: 0.5619 eV
highest x: 1.5619 eV
lowest x / sigma: 3.75
photon 3.5 eV: sharp yield 0.3157, patch average 0.3382 eV^2
photon 4.0 eV: sharp yield 1.1275, patch average 1.1500 eV^2
photon 4.5 eV: sharp yield 2.4394, patch average 2.4619 eV^2
tail deficit at lowest x: 2.19e-07 eV^2
pair mean of 1/xi + 1/xj: 2.1666 1/eV
leading-order shift: -0.0244 eV
fitted square-root shift: -0.0243 eV
apparent barrier at field: 2.9139 eV
parabola vertex barrier: 2.9381 eV
parabola offset: 0.02250 eV^2
thermal energy kT: 0.02585 eV
thermal variance: 0.00220 eV^2
barrier-top quantum omega: 0.1526 eV
parabolic-top variance: 0.00194 eV^2
WKB transmission variance: 0.00197 eV^2
WKB transmission mean shift: 0.00137 eV
total variance: 0.02667 eV^2
square-root shift, all broadenings: -0.0274 eV
same shift from total variance: -0.0274 eV
parabola vertex shift, all broadenings: 0.00143 eV
parabola offset, all broadenings: 0.02669 eV^2
amplitude drift: 0.10 1/eV
first-order drift shift: 0.0514 eV
patch fit shift, rising amplitude: 0.0269 eV
patch fit shift, falling amplitude: -0.0816 eV
parabola vertex shift, rising amplitude: 0.1312 eV
parabola offset, rising amplitude: 0.0825 eV^2
patch pattern period: 100 nm
patch amplitude left at barrier top: 0.921
apparent barrier at 0.5 MV/cm: 2.9880 eV
apparent barrier at 1.0 MV/cm: 2.9139 eV
apparent barrier at 1.5 MV/cm: 2.8566 eV
apparent barrier at 2.0 MV/cm: 2.8082 eV
barrier extrapolated to zero field: 3.1679 eV
zero-field bias: -0.0321 eV
apparent relative permittivity: 2.227
every check passed
```
